# How a tetragonal distortion splits the triplet level of a vacancy: verification in Python

```python
# Result under test: four orthonormal dangling bonds with H_ij = -t_ij.
# Equal hoppings t give levels -3t and +t (three times). Raising two opposite
# hoppings (no shared site) to t+d and lowering the other four to t-d/2 gives
# -3t, t-2d and t+d (twice).
# Symbols: t hopping, d change of hopping, u displacement per atom,
# L decay length of hopping, k stiffness per atom, g = change of d per u,
# U on-site repulsion. Energies in eV, lengths in angstrom.
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import sqrtm
from scipy.optimize import minimize_scalar

# Corners of a tetrahedron around the vacancy, and its three opposite pairs
CORNERS = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]], float)
PAIRS = {0: [(0, 2), (1, 3)], 1: [(0, 3), (1, 2)], 2: [(0, 1), (2, 3)]}


def hamiltonian(strengths):
    """strengths = hoppings of the x, y and z opposite pairs."""
    h = np.zeros((4, 4))
    for axis, bonds in PAIRS.items():
        for i, j in bonds:
            h[i, j] = h[j, i] = -strengths[axis]
    return h


def tetragonal(t, d):
    return hamiltonian([t - d / 2, t - d / 2, t + d])


# ---- symbolic characteristic polynomial, valid for every t and d
ts, ds, lam = sp.symbols("t d lam", real=True)
hs = sp.zeros(4, 4)
for i, j in combinations(range(4), 2):
    hs[i, j] = hs[j, i] = -(ts + ds) if (i, j) in PAIRS[2] else -(ts - ds / 2)
poly = (lam * sp.eye(4) - hs).det()
claimed = (lam + 3 * ts) * (lam - ts + 2 * ds) * (lam - ts - ds) ** 2
assert sp.expand(poly - claimed) == 0

# ---- general traceless changes of the three pairs: levels t - 2 d_i
rng = np.random.default_rng(4)
for _ in range(20):
    change = rng.normal(size=3)
    change -= change.mean()
    found = np.linalg.eigvalsh(hamiltonian(1.0 + change))
    assert np.allclose(found, np.sort(np.r_[-3.0, 1.0 - 2 * change]), atol=1e-10)

# ---- rough model parameters in the regime of the silicon vacancy
a_lat, t, L, k = 5.43, 0.40, 0.80, 4.0
U, V1, V2, temperature = 1.0, 1.7, 4.0, 300.0
s = a_lat / 4
R0 = 2 * np.sqrt(2) * s
g = 2 * t / (np.sqrt(3) * L)
tetra_dir = np.array([-1.0, -1.0, 2.0]) / np.sqrt(6)


def distances(q):
    pos = CORNERS * (s + np.asarray(q))
    return np.linalg.norm(pos[:, None] - pos[None, :], axis=2)


def geometric_hamiltonian(u):
    h = -t * np.exp(-(distances(u * tetra_dir) - R0) / L)
    np.fill_diagonal(h, 0.0)
    return h


# ---- finite differences of the actual geometry
step = 1e-4
slope = (geometric_hamiltonian(step) - geometric_hamiltonian(-step)) / (2 * step)
assert abs(-slope[0, 1] - g) < 1e-6
assert abs(slope[0, 2] / slope[0, 1] + 0.5) < 1e-6
dist_slope = (distances(step * tetra_dir) - distances(-step * tetra_dir)) / (2 * step)
assert abs(dist_slope[0, 1] + 2 / np.sqrt(3)) < 1e-6


def orthogonalized(u):
    """Overlapping orbitals, orthogonalized symmetrically."""
    r = distances(u * tetra_dir)
    overlap = 0.12 * np.exp(-(r - R0) / 0.9)
    np.fill_diagonal(overlap, 1.0)
    root_inv = np.linalg.inv(np.real(sqrtm(overlap)))
    return root_inv @ geometric_hamiltonian(u) @ root_inv


slope_o = (orthogonalized(step) - orthogonalized(-step)) / (2 * step)
assert abs(slope_o[0, 2] / slope_o[0, 1] + 0.5) < 1e-5
assert np.max(np.abs(np.diag(slope_o))) < 1e-6


# ---- four electrons in the two lowest levels plus elastic energy
def filled(h):
    return 2 * np.sum(np.linalg.eigvalsh(h)[:2])


def linear_energy(u, direction):
    change = np.sqrt(2) * t / L * u * direction
    return filled(hamiltonian(t + change)) + 2 * k * u**2 + 4 * t


def relax(direction):
    return minimize_scalar(lambda u: linear_energy(u, direction),
                           bounds=(0, 0.5), method="bounded",
                           options={"xatol": 1e-9})


best = relax(tetra_dir)
reverse = relax(-tetra_dir)
u_eq, gain = g / k, 2 * g**2 / k
d = g * u_eq
assert abs(best.x - u_eq) < 1e-5 and abs(best.fun + gain) < 1e-8
assert abs(reverse.fun + gain / 4) < 1e-8

# ---- all directions of the two-dimensional space of tetragonal displacements
# Other displacements are left out; in this linear model they lower the energy
# further, so the minima and the barrier hold only within this space.
side_dir = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
angles = np.radians(np.arange(0, 121, 2))
valley = np.array([relax(np.cos(w) * tetra_dir + np.sin(w) * side_dir).fun
                   for w in angles])
barrier = valley.max() - valley.min()
assert abs(valley.min() + gain) < 1e-8
assert abs(barrier - 0.75 * gain) < 1e-7

levels = np.linalg.eigvalsh(tetragonal(t, d))
assert np.allclose(levels, [-3 * t, t - 2 * d, t + d, t + d])
reversed_levels = np.linalg.eigvalsh(tetragonal(t, -d))
assert np.allclose(reversed_levels, [-3 * t, t - d, t - d, t + 2 * d])
crossing = np.linalg.eigvalsh(tetragonal(t, 2 * t))
assert abs(crossing[0] - crossing[1]) < 1e-10

# ---- counterexample: the two strengthened hoppings share a site
adjacent = -(t - d / 2) * (np.ones((4, 4)) - np.eye(4))
for i, j in [(0, 1), (0, 2)]:
    adjacent[i, j] = adjacent[j, i] = -(t + d)
adj_levels = np.linalg.eigvalsh(adjacent)
assert np.min(np.diff(adj_levels[1:])) > 0.3 * d


# ---- exact many-electron states with on-site repulsion
def one_spin(h, n):
    confs = list(combinations(range(4), n))
    index = {c: m for m, c in enumerate(confs)}
    kinetic = np.zeros((len(confs), len(confs)))
    occ = np.zeros((len(confs), 4))
    for col, c in enumerate(confs):
        occ[col, list(c)] = 1
        for p, i in enumerate(c):
            rest = c[:p] + c[p + 1:]
            for j in range(4):
                if j not in rest:
                    new = tuple(sorted(rest + (j,)))
                    sign = (-1) ** (p + new.index(j))
                    kinetic[index[new], col] += sign * h[j, i]
    return kinetic, occ


def many_electron(h, repulsion, n_up, n_down):
    ku, ou = one_spin(h, n_up)
    kd, od = one_spin(h, n_down)
    total = np.kron(ku, np.eye(len(kd))) + np.kron(np.eye(len(ku)), kd)
    total += repulsion * np.diag((ou @ od.T).ravel())
    return np.linalg.eigvalsh(total)[0]


h_d = tetragonal(t, d)
assert abs(many_electron(h_d, 0, 2, 2) + 4 * (t + d)) < 1e-9
assert abs(many_electron(h_d, 0, 3, 1) - many_electron(h_d, 0, 2, 2) - 3 * d) < 1e-9
gain_U = many_electron(tetragonal(t, 0), U, 2, 2) - many_electron(h_d, U, 2, 2)
spin_gap_U = many_electron(h_d, U, 3, 1) - many_electron(h_d, U, 2, 2)
relaxed_U = minimize_scalar(
    lambda u: many_electron(tetragonal(t, g * u), U, 2, 2) + 2 * k * u**2,
    bounds=(0, 0.5), method="bounded")
net_gain_U = many_electron(tetragonal(t, 0), U, 2, 2) - relaxed_U.fun

# ---- hopping that follows the full distance dependence,
# relaxed along the tetragonal displacement only
h_fixed = geometric_hamiltonian(u_eq)
lev_fixed = np.linalg.eigvalsh(h_fixed)
full = minimize_scalar(lambda u: filled(geometric_hamiltonian(u)) + 2 * k * u**2,
                       bounds=(0, 0.5), method="bounded")
lev_full = np.linalg.eigvalsh(geometric_hamiltonian(full.x))
assert abs(lev_full[3] - lev_full[2]) < 1e-9

# ---- leakage: dangling hybrid, sum of three back hybrids, sum of partners
# V1 couples hybrids on one atom, V2 couples the two hybrids of a bond
# The partners are cut off from their own atoms, so this is one shell only.
# Further shells lower the weight to about 0.46 and the splitting to about 0.09 eV.
local = np.array([[0, -np.sqrt(3) * V1, 0],
                  [-np.sqrt(3) * V1, -2 * V1, -V2],
                  [0, -V2, 0]])
loc_e, loc_v = np.linalg.eigh(local)
weight = loc_v[0, 1] ** 2
assert abs(loc_e[1]) < 1e-10
assert abs(weight - V2**2 / (V2**2 + 3 * V1**2)) < 1e-10
dangling = np.diag([1.0, 0.0, 0.0])
leaky = np.linalg.eigvalsh(np.kron(np.eye(4), local) + np.kron(h_d, dangling))[4:8]
leaky_split = leaky[2] - leaky[1]
assert abs(leaky[3] - leaky[2]) < 1e-9
assert abs(leaky_split / (weight * 3 * d) - 1) < 0.10  # second order in hopping

# ---- temperature and vibration
# The rate estimates how often one crossing of levels is reached. It is no rate
# of changing axis: under tetragonal displacements alone the pair orbitals stay
# exact eigenvectors, so the electrons never transfer.
kT = const.k * temperature / const.e
mass = 28.086 * const.atomic_mass
omega = np.sqrt(k * const.e / const.angstrom**2 / mass)
quantum = const.hbar * omega / const.e
rate = omega / (2 * np.pi) * np.exp(-barrier / kT)
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("lattice constant (rough input)", a_lat, "angstrom", ".2f")
show("hopping t (rough input)", t, "eV", ".2f")
show("decay length L (rough input)", L, "angstrom", ".2f")
show("stiffness k per atom (rough input)", k, "eV/angstrom^2", ".1f")
show("distance between dangling-bond atoms", R0, "angstrom", ".3f")
show("undistorted singlet -3t", np.linalg.eigvalsh(tetragonal(t, 0))[0], "eV")
show("undistorted triplet +t", np.linalg.eigvalsh(tetragonal(t, 0))[1], "eV")
show("coupling g", g, "eV/angstrom")
show("displacement u per atom", u_eq, "angstrom")
show("displacement u per atom", u_eq / bohr, "bohr")
show("shortening of close pairs", 2 * u_eq / np.sqrt(3), "angstrom")
show("hopping change d", d, "eV")
show("strong hopping t+d", t + d, "eV")
show("weak hopping t-d/2", t - d / 2, "eV")
show("lowest level after distortion", levels[0], "eV")
show("split singlet t-2d", levels[1], "eV")
show("split doublet t+d", levels[2], "eV")
show("splitting 3d", levels[2] - levels[1], "eV")
show("splitting 3d", (levels[2] - levels[1]) / hartree, "hartree", ".5f")
show("reversed d: doublet", reversed_levels[1], "eV")
show("reversed d: singlet", reversed_levels[3], "eV")
show("level crossing at d = 2t", 2 * t, "eV", ".2f")
for number, value in enumerate(adj_levels, 1):
    show(f"adjacent strengthened hoppings, level {number}", value, "eV")
show("electronic gain 4d", 4 * d, "eV")
show("elastic cost", 2 * k * u_eq**2, "eV")
show("net energy gain", -best.fun, "eV")
show("net energy gain", -best.fun / hartree, "hartree", ".5f")
show("net gain for reversed distortion", -reverse.fun, "eV")
show("barrier between axes, tetragonal displacements only", barrier, "eV")
show("full distance law, same u: strong hopping", -h_fixed[0, 1], "eV")
show("full distance law, same u: weak hopping", -h_fixed[0, 2], "eV")
show("full distance law, same u: splitting", lev_fixed[2] - lev_fixed[1], "eV")
show("full distance law, relaxed: u", full.x, "angstrom")
show("full distance law, relaxed: splitting", lev_full[2] - lev_full[1], "eV")
show("full distance law, relaxed: lowest level", lev_full[0], "eV")
show("full distance law, relaxed: net gain", -4 * t - full.fun, "eV")
show("repulsion U (rough input)", U, "eV", ".1f")
show("with U, same d: electronic gain", gain_U, "eV")
show("with U, same d: triplet minus ground energy", spin_gap_U, "eV")
show("with U, relaxed: u", relaxed_U.x, "angstrom")
show("with U, relaxed: net gain", net_gain_U, "eV")
show("hybrid coupling V1 (rough input)", V1, "eV", ".1f")
show("bond coupling V2 (rough input)", V2, "eV", ".1f")
show("weight on dangling hybrids, one shell of back bonds", weight, "(fraction)", ".3f")
show("splitting with one shell of back bonds, bare t and d", leaky_split, "eV")
show("temperature (input)", temperature, "K", ".0f")
show("thermal energy kT", kT, "eV")
show("ratio of splitting to kT", 3 * d / kT, "(number)", ".2f")
show("ratio of barrier to kT", barrier / kT, "(number)", ".2f")
show("vibrational quantum", quantum, "eV")
show("rough rate of reaching one crossing", rate, "1/s", ".1e")
print("all good")
```

It prints:

```
lattice constant (rough input): 5.43 angstrom
hopping t (rough input): 0.40 eV
decay length L (rough input): 0.80 angstrom
stiffness k per atom (rough input): 4.0 eV/angstrom^2
distance between dangling-bond atoms: 3.840 angstrom
undistorted singlet -3t: -1.2000 eV
undistorted triplet +t: 0.4000 eV
coupling g: 0.5774 eV/angstrom
displacement u per atom: 0.1443 angstrom
displacement u per atom: 0.2728 bohr
shortening of close pairs: 0.1667 angstrom
hopping change d: 0.0833 eV
strong hopping t+d: 0.4833 eV
weak hopping t-d/2: 0.3583 eV
lowest level after distortion: -1.2000 eV
split singlet t-2d: 0.2333 eV
split doublet t+d: 0.4833 eV
splitting 3d: 0.2500 eV
splitting 3d: 0.00919 hartree
reversed d: doublet: 0.3167 eV
reversed d: singlet: 0.5667 eV
level crossing at d = 2t: 0.80 eV
adjacent strengthened hoppings, level 1: -1.2050 eV
adjacent strengthened hoppings, level 2: 0.3166 eV
adjacent strengthened hoppings, level 3: 0.3583 eV
adjacent strengthened hoppings, level 4: 0.5301 eV
electronic gain 4d: 0.3333 eV
elastic cost: 0.1667 eV
net energy gain: 0.1667 eV
net energy gain: 0.00612 hartree
net gain for reversed distortion: 0.0417 eV
barrier between axes, tetragonal displacements only: 0.1250 eV
full distance law, same u: strong hopping: 0.4926 eV
full distance law, same u: weak hopping: 0.3569 eV
full distance law, same u: splitting: 0.2716 eV
full distance law, relaxed: u: 0.1898 angstrom
full distance law, relaxed: splitting: 0.3664 eV
full distance law, relaxed: lowest level: -1.2118 eV
full distance law, relaxed: net gain: 0.2161 eV
repulsion U (rough input): 1.0 eV
with U, same d: electronic gain: 0.2009 eV
with U, same d: triplet minus ground energy: 0.1986 eV
with U, relaxed: u: 0.0935 angstrom
with U, relaxed: net gain: 0.0504 eV
hybrid coupling V1 (rough input): 1.7 eV
bond coupling V2 (rough input): 4.0 eV
weight on dangling hybrids, one shell of back bonds: 0.649 (fraction)
splitting with one shell of back bonds, bare t and d: 0.1558 eV
temperature (input): 300 K
thermal energy kT: 0.0259 eV
ratio of splitting to kT: 9.67 (number)
ratio of barrier to kT: 4.84 (number)
vibrational quantum: 0.0244 eV
rough rate of reaching one crossing: 4.7e+10 1/s
all good
```
